**Occupation of a 20 meV and a 60 meV phonon at 300 K**

The program tests the ratio $n(E_1)/n(3E_1)=1+y+y^2$, where $n(E)=1/(e^{E/k_BT}-1)$ is the mean number of quanta, $E_1=20$ meV and $y=e^{E_1/k_BT}$. It diagonalizes the oscillator Hamiltonian on a grid and asserts that the thermal occupation, the absorption weight $n$ and the emission weight $n+1$ follow from the computed levels and states. Explicit sums over oscillator levels are used to assert that the ratio is larger at 200 K and smaller at 400 K than at 300 K, that it approaches 3 at high temperature, and that it equals eight at the derived temperature. Quadrature over electron energies confirms the average rate $2n$, in units of a common rate constant, for a dilute two-dimensional electron gas with constant coupling. The output gives occupations of 0.856 and 0.109 and a ratio of 7.87, which is 1.7 percent below eight. For an electron able to emit either phonon, the ratio of the combined weights $2n+1$ is 2.23. The program does not calculate a mobility.

## Check in Python

```python
"""Thermal occupation of a 20 meV and a 60 meV phonon at 300 K.

Result under test: with n(E) = 1/(exp(E/kT) - 1) and y = exp(E1/kT),
    n(E1)/n(3 E1) = 1 + y + y**2, which is nearly eight for E1 = 20 meV, 300 K.
E: phonon quantum (meV), T: temperature (K), k: Boltzmann constant (meV/K).
Also tested: absorption weight n, emission weight n + 1, and the average
rate 2n for a nondegenerate two-dimensional electron gas with constant coupling.
The reference side uses grid diagonalization, level sums and quadrature.
"""
import numpy as np
from scipy.constants import k as k_joule, e as charge
from scipy.integrate import quad
from scipy.optimize import brentq

K_MEV = 1000.0 * k_joule / charge
T_ROOM = 300.0
E_SOFT, E_STIFF = 20.0, 60.0
kT = K_MEV * T_ROOM


def bose(energy, temperature):
    """Closed formula for the mean occupation."""
    return 1.0 / np.expm1(energy / (K_MEV * temperature))


def ladder_mean(energy, temperature, levels=20000):
    """Mean number of quanta by an explicit sum over oscillator levels."""
    v = np.arange(levels)
    weight = np.exp(-v * energy / (K_MEV * temperature))
    return np.sum(v * weight) / np.sum(weight)


def ladder_ratio(temperature):
    return ladder_mean(E_SOFT, temperature) / ladder_mean(E_STIFF, temperature)


def grid_oscillator(energy):
    """Diagonalize energy*(p^2 + q^2)/2 on a uniform sinc grid.

    Returns mean quanta, absorption weight and emission weight at T_ROOM.
    The weights are thermal averages of 2*|<final|q|initial>|^2.
    """
    step = 0.14
    index = np.arange(-100, 101)
    q = step * index
    diff = index[:, None] - index[None, :]
    safe = np.where(diff == 0, 1, diff)
    sign = np.where(diff % 2 == 0, 1.0, -1.0)
    p_squared = np.where(diff == 0, np.pi**2 / 3, 2.0 * sign / safe**2) / step**2
    levels, states = np.linalg.eigh(0.5 * energy * (p_squared + np.diag(q**2)))
    expected = energy * (np.arange(50) + 0.5)
    assert np.allclose(levels[:50], expected, rtol=0, atol=1e-6 * energy)
    excitation = levels - levels[0]
    prob = np.exp(-excitation / kT)
    prob /= prob.sum()
    mean_quanta = np.sum(prob * excitation) / energy
    q_squared_elements = (states.T @ (q[:, None] * states))**2
    # rows are final states, columns are initial states
    absorption = 2.0 * np.sum(np.triu(q_squared_elements, 1) @ prob)
    emission = 2.0 * np.sum(np.tril(q_squared_elements, -1) @ prob)
    return mean_quanta, absorption, emission


def average_rate(energy, absorption, emission):
    """Average over electron energies u (in kT) with constant state density."""
    threshold = energy / kT

    def integrand(u):
        can_emit = 1.0 if u > threshold else 0.0
        return np.exp(-u) * (absorption + emission * can_emit)

    return quad(integrand, 0.0, 50.0, points=[threshold], limit=200)[0]


n_soft, n_stiff = bose(E_SOFT, T_ROOM), bose(E_STIFF, T_ROOM)
x = E_SOFT / kT
y = np.exp(x)
ratio = 1.0 + y + y**2

# Occupations and transition weights from the diagonalized Hamiltonian
grid_soft = grid_oscillator(E_SOFT)
grid_stiff = grid_oscillator(E_STIFF)
for grid, n in ((grid_soft, n_soft), (grid_stiff, n_stiff)):
    assert abs(grid[0] - n) < 1e-7
    assert abs(grid[1] - n) < 1e-7
    assert abs(grid[2] - (n + 1.0)) < 1e-7
assert abs(grid_soft[0] / grid_stiff[0] - ratio) < 1e-5
assert 7.5 < grid_soft[0] / grid_stiff[0] < 8.0

# The exact ratio exceeds both shortcuts
classical_ratio = E_STIFF / E_SOFT
boltzmann_ratio = np.exp((E_STIFF - E_SOFT) / kT)
assert ladder_ratio(T_ROOM) > max(classical_ratio, boltzmann_ratio)

# Temperature trend and classical limit from level sums
ratio_200, ratio_400 = ladder_ratio(200.0), ladder_ratio(400.0)
assert ratio_200 > ladder_ratio(T_ROOM) > ratio_400 > classical_ratio
assert abs(ladder_ratio(30000.0) - classical_ratio) < 0.03

# Temperature at which the ratio is exactly eight
y_eight = (np.sqrt(29.0) - 1.0) / 2.0
T_eight = E_SOFT / (K_MEV * np.log(y_eight))
T_eight_sum = brentq(lambda t: ladder_ratio(t) - 8.0, 200.0, 400.0)
assert abs(T_eight - T_eight_sum) < 1e-6

# Average scattering rate at equal, constant coupling
rate_soft = average_rate(E_SOFT, grid_soft[1], grid_soft[2])
rate_stiff = average_rate(E_STIFF, grid_stiff[1], grid_stiff[2])
assert abs(rate_soft - 2.0 * n_soft) < 1e-6
assert abs(rate_stiff - 2.0 * n_stiff) < 1e-6
assert abs(rate_soft / rate_stiff - ratio) < 1e-4

both_soft = grid_soft[1] + grid_soft[2]
both_stiff = grid_stiff[1] + grid_stiff[2]

print(f"temperature: {T_ROOM:.0f} K")
print(f"soft phonon quantum E1: {E_SOFT:.0f} meV")
print(f"stiff phonon quantum E2: {E_STIFF:.0f} meV")
print(f"Boltzmann constant k: {K_MEV:.6f} meV/K")
print(f"thermal energy kT: {kT:.3f} meV")
print(f"x = E1/kT: {x:.4f} (no unit)")
print(f"E2/kT: {E_STIFF / kT:.4f} (no unit)")
print(f"y = exp(E1/kT): {y:.4f} (no unit)")
print(f"y squared: {y**2:.4f} (no unit)")
print(f"y cubed = exp(E2/kT): {y**3:.4f} (no unit)")
print(f"occupation, 20 meV, formula: {n_soft:.5f} quanta")
print(f"occupation, 20 meV, diagonalization: {grid_soft[0]:.5f} quanta")
print(f"occupation, 60 meV, formula: {n_stiff:.5f} quanta")
print(f"occupation, 60 meV, diagonalization: {grid_stiff[0]:.5f} quanta")
print(f"occupation ratio 1 + y + y^2: {ratio:.4f} (no unit)")
print(f"shortfall of the ratio from eight: {100 * (1 - ratio / 8):.2f} percent")
print(f"classical estimate of ratio: {classical_ratio:.2f} (no unit)")
print(f"Boltzmann-factor estimate of ratio: {boltzmann_ratio:.4f} (no unit)")
print(f"occupation ratio at 200 K: {ratio_200:.3f} (no unit)")
print(f"occupation ratio at 400 K: {ratio_400:.3f} (no unit)")
print(f"y for a ratio of eight: {y_eight:.4f} (no unit)")
print(f"temperature for a ratio of eight: {T_eight:.2f} K")
print(f"emission weight n+1, 20 meV: {grid_soft[2]:.4f} (no unit)")
print(f"emission weight n+1, 60 meV: {grid_stiff[2]:.4f} (no unit)")
print(f"combined weight 2n+1, 20 meV: {both_soft:.4f} (no unit)")
print(f"combined weight 2n+1, 60 meV: {both_stiff:.4f} (no unit)")
print(f"ratio of combined weights: {both_soft / both_stiff:.4f} (no unit)")
print(f"electrons able to emit 20 meV: {100 * np.exp(-E_SOFT / kT):.2f} percent")
print(f"electrons able to emit 60 meV: {100 * np.exp(-E_STIFF / kT):.2f} percent")
print(f"average rate, 20 meV: {rate_soft:.4f} (common rate unit)")
print(f"average rate, 60 meV: {rate_stiff:.4f} (common rate unit)")
print(f"ratio of average rates: {rate_soft / rate_stiff:.4f} (no unit)")
print("all assertions hold")
```

Printed output:

```
temperature: 300 K
soft phonon quantum E1: 20 meV
stiff phonon quantum E2: 60 meV
Boltzmann constant k: 0.086173 meV/K
thermal energy kT: 25.852 meV
x = E1/kT: 0.7736 (no unit)
E2/kT: 2.3209 (no unit)
y = exp(E1/kT): 2.1676 (no unit)
y squared: 4.6986 (no unit)
y cubed = exp(E2/kT): 10.1849 (no unit)
occupation, 20 meV, formula: 0.85644 quanta
occupation, 20 meV, diagonalization: 0.85644 quanta
occupation, 60 meV, formula: 0.10887 quanta
occupation, 60 meV, diagonalization: 0.10887 quanta
occupation ratio 1 + y + y^2: 7.8663 (no unit)
shortfall of the ratio from eight: 1.67 percent
classical estimate of ratio: 3.00 (no unit)
Boltzmann-factor estimate of ratio: 4.6986 (no unit)
occupation ratio at 200 K: 14.376 (no unit)
occupation ratio at 400 K: 5.978 (no unit)
y for a ratio of eight: 2.1926 (no unit)
temperature for a ratio of eight: 295.63 K
emission weight n+1, 20 meV: 1.8564 (no unit)
emission weight n+1, 60 meV: 1.1089 (no unit)
combined weight 2n+1, 20 meV: 2.7129 (no unit)
combined weight 2n+1, 60 meV: 1.2177 (no unit)
ratio of combined weights: 2.2278 (no unit)
electrons able to emit 20 meV: 46.13 percent
electrons able to emit 60 meV: 9.82 percent
average rate, 20 meV: 1.7129 (common rate unit)
average rate, 60 meV: 0.2177 (common rate unit)
ratio of average rates: 7.8663 (no unit)
all assertions hold
```
